# Why truncating the Hartree term alone spoils a supercell energy: a program that tests the result

```python
"""Result under test: in a neutral supercell the electron-electron (Hartree),
electron-ion and ion-ion energies must use one Coulomb kernel.  If Hartree alone
is truncated (open) and the others stay periodic, the energy error at fixed
density is
  molecule, cubic cell L: alpha N^2/(2L) - 2 pi N M/(3 L^3) + O(L^-5)
  slab, per area:         -pi sigma^2 L/6 - 2 pi sigma m/L
N: electrons = ionic charge; M: integral of n r^2 about the ionic charge centre;
sigma: electrons per area; m: integral of n z^2; alpha: cubic lattice constant
of the image potential D = periodic kernel - open kernel, D(0) = -alpha/L.
Hartree atomic units.  Kernel letters: T truncated, P periodic without G=0,
Z truncated with its G=0 value set to zero.  Order: Hartree, el-ion, ion-ion.
"""
import itertools
import numpy as np
from scipy.special import erf, erfc
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

pi = np.pi
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def image_potential(r, L):
    """Ewald sum for D(r) = periodic kernel - 1/r in a cubic cell."""
    r = np.atleast_2d(np.asarray(r, float))
    eta = 2.0 / L
    dist = np.linalg.norm(r, axis=1)
    safe = np.maximum(dist, 1e-12)
    out = np.where(dist > 1e-10, -erf(eta * safe) / safe, -2 * eta / np.sqrt(pi))
    for t in itertools.product(range(-2, 3), repeat=3):
        if any(t):
            d = np.linalg.norm(r - L * np.array(t), axis=1)
            out = out + erfc(eta * d) / d
    m = np.arange(6)
    mult = np.where(m == 0, 1.0, 2.0)
    m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
    g2 = (2 * pi / L)**2 * m2
    g2[0, 0, 0] = 1.0
    coef = np.einsum("a,b,c->abc", mult, mult, mult)
    coef = coef * np.exp(-g2 / (4 * eta**2)) / g2
    coef[0, 0, 0] = 0.0
    c = np.cos(2 * pi / L * r[:, :, None] * m)
    part = (c[:, 0, :] @ coef.reshape(6, 36)).reshape(-1, 6, 6)
    out = out + 4 * pi / L**3 * np.einsum("pbc,pb,pc->p", part, c[:, 1], c[:, 2])
    return out - pi / (eta**2 * L**3)


alpha = -30.0 * image_potential([[0, 0, 0]], 30.0)[0]

# ---------- Gaussian model molecule: explicit Fourier sums ----------
# each entry: charge number, position on the z axis, Gaussian width
electrons = [(4.0, 0.0, 1.0)]
ions = [(1.0, -1.5, 0.7), (3.0, 1.5, 0.7)]
n_model = 4.0


def open_pair_energy(first, second):
    total = 0.0
    for q1, z1, w1 in first:
        for q2, z2, w2 in second:
            s = np.sqrt(2 * (w1**2 + w2**2))
            d = abs(z1 - z2)
            total += q1 * q2 * (erf(d / s) / d if d > 0 else 2 / (np.sqrt(pi) * s))
    return total


def fourier_terms(L):
    mmax = int(np.ceil(7.5 * L / (2 * pi)))
    g = 2 * pi / L * np.arange(-mmax, mmax + 1)
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    gz = g[None, None, :]
    zero = (mmax, mmax, mmax)

    def transform(cloud):
        return sum(q * np.exp(-g2 * w**2 / 2) * np.exp(-1j * gz * z)
                   for q, z, w in cloud)
    ne, ni = transform(electrons), transform(ions)
    pairs = (0.5 * abs(ne)**2, -(ne.conj() * ni).real, 0.5 * abs(ni)**2)
    safe = g2.copy()
    safe[zero] = 1.0
    cut = L / 2
    periodic = 4 * pi / safe
    periodic[zero] = 0.0
    no_zero = periodic * (1 - np.cos(np.sqrt(g2) * cut))
    truncated = no_zero.copy()
    truncated[zero] = 2 * pi * cut**2
    kernels = {"P": periodic, "T": truncated, "Z": no_zero}
    return {k: [float(np.sum(v * p)) / L**3 for p in pairs]
            for k, v in kernels.items()}


open_terms = [0.5 * open_pair_energy(electrons, electrons),
              -open_pair_energy(electrons, ions),
              0.5 * open_pair_energy(ions, ions)]
open_model = sum(open_terms)
d_el = sum(q * z for q, z, w in electrons)
d_ion = sum(q * z for q, z, w in ions)
m_el = sum(q * (z**2 + 3 * w**2) for q, z, w in electrons)
residual_mixed, residual_periodic = [], []
for L in (24.0, 48.0):
    terms = fourier_terms(L)
    assert np.allclose(terms["T"], open_terms, atol=1e-7, rtol=0)
    assert abs(sum(terms["Z"]) - open_model) < 1e-7

    def model_error(word):
        return sum(terms[k][i] for i, k in enumerate(word)) - open_model
    second = 2 * pi / (3 * L**3) * (-n_model * m_el + 2 * d_el * d_ion - d_ion**2)
    mixed_formula = alpha * n_model**2 / (2 * L) + second
    residual_mixed.append(model_error("TPP") - mixed_formula)
    residual_periodic.append(model_error("PPP")
                             + 2 * pi * (d_ion - d_el)**2 / (3 * L**3))
    zero_formula = n_model**2 * (alpha - pi / 2) / (2 * L) + second
    assert abs(model_error("ZPP") - zero_formula) < 5e-4
for res in (residual_mixed, residual_periodic):
    assert abs(res[0]) < 5e-4
    assert 20 < res[0] / res[1] < 45       # fifth-power decay means about 32
model_table = {"".join(w): model_error("".join(w))
               for w in itertools.product("TP", repeat=3)}
for word, err in model_table.items():
    a = [float(k == "P") for k in word]
    lead = -alpha * n_model**2 / (2 * L) * (a[0] - 2 * a[1] + a[2])
    assert abs(err - lead) < 5e-3
assert {w for w, e in model_table.items() if abs(e) < 5e-3} == {"TTT", "PPP"}
model_zero = model_error("ZPP")
model_L = L

# ---------- slab: in-plane averaged sheets ----------
sigma, w_el, w_ion, z_ion = 0.1, 1.5, 0.5, 1.0


def enclosed_charge(z):
    def step(x, w):
        return 0.5 * (1 + erf(x / (np.sqrt(2) * w)))
    return sigma * (0.5 * step(z - z_ion, w_ion) + 0.5 * step(z + z_ion, w_ion)
                    - step(z, w_el))


slab_open = 2 * quad(lambda z: 2 * pi * enclosed_charge(z)**2, 0, 14,
                     epsabs=1e-13, limit=200)[0]
slab_rows = []
for L in (30.0, 60.0, 120.0):
    g = 2 * pi / L * np.arange(1, 1001)
    ne = sigma * np.exp(-g**2 * w_el**2 / 2)
    ni = sigma * np.cos(g * z_ion) * np.exp(-g**2 * w_ion**2 / 2)
    vp = 4 * pi / g**2
    vt = vp * (1 - np.cos(g * L / 2))
    vt0 = -pi * L**2 / 2

    def pair_sum(v, v0, a, b):
        return (2 * np.sum(v * a * b) + v0 * sigma**2) / L
    all_t = 0.5 * pair_sum(vt, vt0, ni - ne, ni - ne) - 0.5 * vt0 * sigma**2 / L
    all_p = 0.5 * pair_sum(vp, 0.0, ni - ne, ni - ne)
    mixed = (0.5 * pair_sum(vt, vt0, ne, ne) - pair_sum(vp, 0.0, ne, ni)
             + 0.5 * pair_sum(vp, 0.0, ni, ni))
    formula = -pi * sigma**2 * L / 6 - 2 * pi * sigma * (sigma * w_el**2) / L
    assert abs(all_t - slab_open) < 1e-9 and abs(all_p - slab_open) < 1e-9
    assert abs(mixed - slab_open - formula) < 1e-9
    # spurious electron potential at z = L/4 relative to the slab centre
    drop = -2 / L * np.sum((vp - vt) * ni * (np.cos(g * L / 4) - 1))
    assert abs(drop + 2 * pi * sigma * (L / 4)**2 / L) < 1e-8
    slab_rows.append((L, mixed - slab_open, drop))

# in-plane wave number different from zero: exponentially small difference
g_par, L_par, z_par = 0.3, 20.0, 3.0
gz = 2 * pi / L_par * np.arange(1, 200001)
periodic_sum = 4 * pi / L_par * (1 / g_par**2
                + 2 * np.sum(np.cos(gz * z_par) / (g_par**2 + gz**2)))
difference = periodic_sum - 2 * pi / g_par * np.exp(-g_par * z_par)
closed = 4 * pi * np.cosh(g_par * z_par) / (g_par * (np.exp(g_par * L_par) - 1))
assert abs(difference - closed) < 1e-7

# ---------- NaCl molecule and its atoms: Hartree-Fock ----------
bond = 4.5


def prepare(atoms, spin):
    mol = gto.M(atom=atoms, unit="Bohr", basis="lanl2dz", ecp="lanl2dz",
                spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    grid = dft.gen_grid.Grids(mol)
    grid.level = 3
    grid.build()
    ao = mol.eval_gto("GTOval", grid.coords)
    dm = np.asarray(mf.make_rdm1())
    total_dm = dm.sum(axis=0) if dm.ndim == 3 else dm
    charges = mol.atom_charges().astype(float)
    number = charges.sum()
    assert abs(number - mol.nelectron) < 1e-12
    centre = charges @ mol.atom_coords() / number
    with mol.with_common_orig(centre):
        first = np.einsum("xij,ji->x", mol.intor("int1e_r"), total_dm)
        spread = np.einsum("ij,ji->", mol.intor("int1e_r2"), total_dm)
    return dict(mol=mol, mf=mf, grid=grid, ao=ao, dm=dm, total_dm=total_dm,
                charges=charges, N=number, dipole=np.linalg.norm(first),
                spread=spread, energy=mf.e_tot)


def hartree_only_truncated(s, L):
    """Periodic electron-ion and ion-ion terms, open Hartree and exchange."""
    mol, pos, Z = s["mol"], s["mol"].atom_coords(), s["charges"]
    d0 = image_potential([[0, 0, 0]], L)[0]
    v = np.zeros(len(s["grid"].weights))
    for q, R in zip(Z, pos):
        v -= q * (image_potential(s["grid"].coords - R, L) - d0)
    vmat = s["ao"].T @ ((s["grid"].weights * v)[:, None] * s["ao"])
    vmat = 0.5 * (vmat + vmat.T) - s["N"] * d0 * mol.intor("int1e_ovlp")
    ion = 0.5 * sum(Z[i] * Z[j] * image_potential([pos[i] - pos[j]], L)[0]
                    for i in range(len(Z)) for j in range(len(Z)))
    fixed = np.einsum("ij,ji->", vmat, s["total_dm"]) + ion
    core = s["mf"].get_hcore() + vmat
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.get_hcore = lambda *args: core
    mf.kernel(dm0=s["dm"])
    assert mf.converged
    relaxed = mf.e_tot + ion - s["energy"]
    formula = (alpha * s["N"]**2 / (2 * L)
               - 2 * pi * s["N"] * s["spread"] / (3 * L**3))
    assert abs(fixed - formula) < 5e-4      # omitted terms fall as L^-5
    assert -2e-3 < relaxed - fixed < 1e-7   # relaxation lowers energy; for NaCl at 30 and 45 bohr it stays small only because the compact basis cannot describe an electron in the vacuum
    return fixed, relaxed, formula, ion


nacl = prepare([["Na", (0, 0, 0)], ["Cl", (0, 0, bond)]], 0)
na = prepare([["Na", (0, 0, 0)]], 1)
cl = prepare([["Cl", (0, 0, 0)]], 1)
binding_open = na["energy"] + cl["energy"] - nacl["energy"]
rows = []
for L in (30.0, 45.0, 60.0):
    res = {k: hartree_only_truncated(s, L)
           for k, s in (("NaCl", nacl), ("Na", na), ("Cl", cl))}
    binding = binding_open + res["Na"][1] + res["Cl"][1] - res["NaCl"][1]
    lead = -alpha * na["N"] * cl["N"] / L
    assert abs(binding - binding_open - lead) < 0.04 * (30 / L)**3
    rows.append((L, *res["NaCl"], binding, lead))


def spurious_gradient(L, h=0.01):
    up = image_potential([[0, 0, bond + h]], L)[0]
    down = image_potential([[0, 0, bond - h]], L)[0]
    return na["N"] * cl["N"] * (up - down) / (2 * h)


def gradient_formula(L):
    return 4 * pi * na["N"] * cl["N"] * bond / (3 * L**3)


assert abs(spurious_gradient(60.0) / gradient_formula(60.0) - 1) < 0.03

# ---------- printed numbers ----------
print(f"alpha (cubic cell, dimensionless): {alpha:.6f}")
print(f"Gaussian model: N = {n_model:.0f}, L = {model_L:.0f} bohr, "
      f"open energy {open_model:.6f} hartree")
print("Error by kernel choice (Hartree, el-ion, ion-ion), hartree:")
for word, err in model_table.items():
    print(f"  {word}: {err:+.6f}")
print(f"  TPP with Hartree G=0 dropped: {model_zero:+.6f}")
print(f"Slab: sigma = {sigma} electrons/bohr^2, electron width {w_el} bohr")
print(f"  ion sheets at +-{z_ion} bohr, ion width {w_ion} bohr")
print(f"  open energy {slab_open:.8f} hartree/bohr^2")
for L, err, drop in slab_rows:
    print(f"  L {L:.0f} bohr: error {err:+.6f} hartree/bohr^2, "
          f"potential at L/4 {drop:+.4f} hartree")
print(f"In-plane g = {g_par} 1/bohr, L = {L_par:.0f} bohr, z = {z_par:.0f} bohr: "
      f"D = {difference:.6f} bohr")
print(f"NaCl: distance {bond} bohr, valence electrons {nacl['N']:.0f} "
      f"(Na {na['N']:.0f}, Cl {cl['N']:.0f})")
print(f"  open energy NaCl {nacl['energy']:.6f} hartree")
print(f"  open energy Na {na['energy']:.6f}, Cl {cl['energy']:.6f} hartree")
print(f"  dipole {nacl['dipole']:.4f} e bohr, M {nacl['spread']:.4f} bohr^2")
print(f"  open binding (small basis, not converged) {binding_open:.6f} hartree = "
      f"{binding_open * HARTREE_EV:.3f} eV")
print("Hartree alone truncated, NaCl (compact basis, no electron can escape to the vacuum):")
for L, fixed, relaxed, formula, ion, binding, lead in rows:
    print(f"  L {L:.0f} bohr: total {nacl['energy'] + relaxed:.6f} hartree")
    print(f"    error fixed density {fixed:+.6f}, formula {formula:+.6f} hartree")
    print(f"    self-consistent error {relaxed:+.6f}, "
          f"relaxation {relaxed - fixed:+.2e} hartree")
    print(f"    binding {binding:+.6f} hartree = {binding * HARTREE_EV:+.3f} eV")
    print(f"    leading binding change {lead:+.6f} hartree")
L0 = rows[0][0]
print(f"Only ion-ion periodic, L {L0:.0f} bohr: error {rows[0][4]:+.6f} hartree")
print(f"  spurious gradient for a bond along a cube edge {spurious_gradient(L0):.6f}, "
      f"leading formula {gradient_formula(L0):.6f} hartree/bohr")
print(f"All periodic, L {L0:.0f} bohr: leading dipole error "
      f"{-2 * pi * nacl['dipole']**2 / (3 * L0**3):+.6f} hartree")
print(f"L for a leading mixed error of 0.001 hartree: "
      f"{alpha * nacl['N']**2 / 0.002:.0f} bohr")
print("finished without a failed check")
```

Printed output:

```
alpha (cubic cell, dimensionless): 2.837297
Gaussian model: N = 4, L = 48 bohr, open energy 1.211708 hartree
Error by kernel choice (Hartree, el-ion, ion-ion), hartree:
  TTT: -0.000000
  TTP: -0.471923
  TPT: +0.943729
  TPP: +0.471805
  PTT: -0.471974
  PTP: -0.943897
  PPT: +0.471755
  PPP: -0.000168
  TPP with Hartree G=0 dropped: +0.210006
Slab: sigma = 0.1 electrons/bohr^2, electron width 1.5 bohr
  ion sheets at +-1.0 bohr, ion width 0.5 bohr
  open energy 0.00114464 hartree/bohr^2
  L 30 bohr: error -0.161792 hartree/bohr^2, potential at L/4 -1.1781 hartree
  L 60 bohr: error -0.316515 hartree/bohr^2, potential at L/4 -2.3562 hartree
  L 120 bohr: error -0.629497 hartree/bohr^2, potential at L/4 -4.7124 hartree
In-plane g = 0.3 1/bohr, L = 20 bohr, z = 3 bohr: D = 0.149167 bohr
NaCl: distance 4.5 bohr, valence electrons 8 (Na 1, Cl 7)
  open energy NaCl -14.968628 hartree
  open energy Na -0.180610, Cl -14.681314 hartree
  dipole 3.8873 e bohr, M 37.0761 bohr^2
  open binding (small basis, not converged) 0.106705 hartree = 2.904 eV
Hartree alone truncated, NaCl (compact basis, no electron can escape to the vacuum):
  L 30 bohr: total -11.965398 hartree
    error fixed density +3.003410, formula +3.003443 hartree
    self-consistent error +3.003230, relaxation -1.79e-04 hartree
    binding -0.547547 hartree = -14.900 eV
    leading binding change -0.662036 hartree
  L 45 bohr: total -12.957830 hartree
    error fixed density +2.010812, formula +2.010817 hartree
    self-consistent error +2.010798, relaxation -1.43e-05 hartree
    binding -0.332388 hartree = -9.045 eV
    leading binding change -0.441357 hartree
  L 60 bohr: total -13.458283 hartree
    error fixed density +1.510348, formula +1.510349 hartree
    self-consistent error +1.510346, relaxation -2.49e-06 hartree
    binding -0.223362 hartree = -6.078 eV
    leading binding change -0.331018 hartree
Only ion-ion periodic, L 30 bohr: error -3.015086 hartree
  spurious gradient for a bond along a cube edge 0.005216, leading formula 0.004887 hartree/bohr
All periodic, L 30 bohr: leading dipole error -0.001172 hartree
L for a leading mixed error of 0.001 hartree: 90794 bohr
finished without a failed check
```
